# Why electron velocity peaks at higher field in GaN than GaAs: verification in Python

```python
"""Why the electron velocity peak lies at higher field in a GaN-sized model
than in a GaAs-sized one.  Claim: the polar-phonon loss scale
F0 = e m omega kappa/(4 pi eps0 hbar), kappa = 1/eps_inf - 1/eps_static,
sets the scale of the peak field; valley separation alone does not.
Symbols: m central mass, mu upper mass, a nonparabolicity (1/eV), hw phonon
energy (eV), gap valley separation (eV), Z number of upper valleys,
n phonon occupation, x = electron energy / phonon energy.
A Monte Carlo solution of the Boltzmann equation is the independent road.
All material parameters are rough rounded model inputs.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

q, hbar, m0, eps0 = sc.e, sc.hbar, sc.m_e, sc.epsilon_0
T = 300.0
kT = sc.k * T / q
D = 1e11 * q              # intervalley deformation field, J/m
rho = 6000.0              # mass density, kg/m^3

gaas = dict(m=0.07, mu=0.3, a=0.6, hw=0.036, ei=11.0, es=13.0, gap=0.3, Z=4)
gan = dict(m=0.20, mu=1.0, a=0.2, hw=0.090, ei=5.3, es=9.0, gap=1.5, Z=6)


def kappa(p):
    return 1 / p['ei'] - 1 / p['es']


def occupation(p):
    return 1 / np.expm1(p['hw'] / kT)


def field_scale(p):
    omega = p['hw'] * q / hbar
    return q * p['m'] * m0 * omega * kappa(p) / (4 * np.pi * eps0 * hbar)


def loss_shape(x, n):
    return ((n + 1) * np.arcsinh(np.sqrt(x - 1))
            - n * np.arcsinh(np.sqrt(x))) / x


def loss_by_quadrature(p, x):
    """Energy loss per length / e (V/m), parabolic band, angular integral."""
    m, w, n = p['m'] * m0, p['hw'] * q / hbar, occupation(p)
    k = np.sqrt(2 * m * x * hbar * w) / hbar
    coupling = q**2 * hbar * w * kappa(p) / (2 * eps0)
    net = 0.0
    for sign, weight in ((-1, n + 1), (1, -n)):
        kf = np.sqrt(2 * m * (x + sign) * hbar * w) / hbar
        integral = quad(lambda c: k**2 / (k**2 + kf**2 - 2 * k * kf * c),
                        -1, 1, epsabs=0, epsrel=1e-9, limit=300)[0] / k**2
        density = kf * m / (hbar**2 * 4 * np.pi**2)
        net += weight * 2 * np.pi / hbar * coupling * density * integral
    return net * hbar * w / (hbar * k / m) / q


for p in (gaas, gan):
    for x in (1.5, 3.0, 8.0):
        formula = field_scale(p) * loss_shape(x, occupation(p))
        assert abs(loss_by_quadrature(p, x) / formula - 1) < 1e-6

# Cases: name, parameters, lowest field in units of F0
cases = [
    ('GaAs set', gaas, 0.12),
    ('GaN set', gan, 0.12),
    ('GaN set, small gap', dict(gan, gap=gaas['gap']), 0.12),
    ('GaN set, small phonon energy', dict(gan, hw=gaas['hw']), 0.12),
    ('GaN set, small central mass', dict(gan, m=gaas['m']), 0.12),
    ('GaN set, small polar coupling',
     dict(gan, ei=gaas['ei'], es=gaas['es']), 0.25),
    ('GaAs set, large gap', dict(gaas, gap=gan['gap']), 0.40),
    # Gap = 3 phonons: the conserved energy remainder is then thermal too
    ('zero field', dict(gaas, a=0.0, gap=3 * gaas['hw']), 0.0)]
nc, nf, ne, nb = len(cases), 13, 100, 3000
span = np.geomspace(1, 20, nf)
fields = np.array([field_scale(p) * lo * span for _, p, lo in cases])


def dos(E, m, a):
    """States per volume, joule and spin; E in eV above valley minimum."""
    e = np.maximum(E, 0)
    return ((2 * m * m0)**1.5 * np.sqrt(e * (1 + a * e) * q)
            * (1 + 2 * a * e) / (4 * np.pi**2 * hbar**3))


def rate_columns(p, valley, E):
    """Polar, change of valley, equivalent valley; emission, absorption."""
    m, a = (p['m'], p['a']) if valley == 0 else (p['mu'], 0.0)
    w, n = p['hw'] * q / hbar, occupation(p)
    wave = lambda e: np.sqrt(2 * m * m0 * q * e * (1 + a * e)) / hbar
    k = wave(E)
    polar, change, equiv = [], [], []
    for sign, weight in ((-1, n + 1), (1, n)):
        Ef = E + sign * p['hw']
        safe = np.maximum(Ef, 0)
        kf = wave(safe)
        log = np.log((k + kf) / np.abs(k - kf))
        polar.append(weight * q**2 * w * kappa(p) * m * m0
                     * (1 + 2 * a * safe) * log
                     / (4 * np.pi * eps0 * hbar**2 * k))
        c = weight * np.pi * D**2 / (rho * w)
        if valley == 0:
            change.append(c * p['Z'] * dos(Ef - p['gap'], p['mu'], 0.0))
            equiv.append(0 * E)
        else:
            change.append(c * dos(Ef + p['gap'], p['m'], p['a']))
            equiv.append(c * (p['Z'] - 1) * dos(Ef, p['mu'], 0.0))
    return np.array(polar + change + equiv).T


table = np.zeros((nc * 2 * nb, 6))
tau, bin_width = np.zeros(nc), np.zeros(nc)
for c, (_, p, _) in enumerate(cases):
    top = 2 * p['gap'] + 0.5 + 10 * p['hw']
    bin_width[c] = top / nb
    E = (np.arange(nb) + 0.5) * bin_width[c]
    cum = np.concatenate([np.cumsum(rate_columns(p, v, E), axis=1)
                          for v in (0, 1)])
    tau[c] = 1 / cum[:, -1].max()
    table[c * 2 * nb:(c + 1) * 2 * nb] = cum * tau[c]
total = table[:, -1].copy()

# One long vector holds every electron of every case and field
rng = np.random.default_rng(12345)
ci = np.repeat(np.arange(nc), nf * ne)
size = ci.size
per_case = lambda key: np.array([p[key] for _, p, _ in cases], float)
curv = hbar**2 / (2 * m0 * q) / np.array([per_case('m'), per_case('mu')])
nonpar = np.array([per_case('a'), np.zeros(nc)])
HW, GAP = per_case('hw')[ci], per_case('gap')[ci]
TAU, BW, BASE = tau[ci], bin_width[ci], ci * 2 * nb
KICK = q * np.repeat(fields.ravel(), ne) / hbar
val = np.zeros(size, int)
c2, an = curv[0][ci], nonpar[0][ci]
sigma = np.sqrt(per_case('m')[ci] * m0 * kT * q) / hbar
kz = sigma * rng.standard_normal(size)
kp = sigma * np.hypot(rng.standard_normal(size), rng.standard_normal(size))


def kinetic(k2):
    g = c2 * k2
    return 2 * g / (1 + np.sqrt(1 + 4 * an * g))


E = kinetic(kz**2 + kp**2)
steps, warm = 4000, 1300
work, time, phonon, esum, upper, work_c, time_c = np.zeros((7, size))
over = 0
for step in range(steps):
    t = rng.standard_exponential(size) * TAU
    kz += KICK * t
    Enew = kinetic(kz**2 + kp**2)
    measure = step >= warm
    if measure:
        gain = Enew - E
        central = 1 - val
        work += gain
        time += t
        work_c += gain * central
        time_c += t * central
        esum += Enew
        upper += val
    E = Enew
    ib = (E / BW).astype(int)
    if measure:
        over += np.count_nonzero(ib >= nb)
    row = BASE + val * nb + np.minimum(ib, nb - 1)
    r = rng.random(size)
    j = np.nonzero(r < total[row])[0]
    mech = np.minimum((r[j, None] >= table[row[j]]).sum(axis=1), 5)
    kind, sign = mech // 2, 2 * (mech % 2) - 1
    v, Ei = val[j], E[j]
    swap = kind == 1
    Ef = Ei + sign * HW[j] + swap * (2 * v - 1) * GAP[j]
    good = Ef > 0
    j, v, Ei, Ef = j[good], v[good], Ei[good], Ef[good]
    kind, sign, swap = kind[good], sign[good], swap[good]
    nv = np.where(swap, 1 - v, v)
    cf, af = curv[nv, ci[j]], nonpar[nv, ci[j]]
    k = np.hypot(kz[j], kp[j])
    kf = np.sqrt(Ef * (1 + af * Ef) / cf)
    r1, r2, r3 = rng.random((3, j.size))
    xi = 2 * k * kf / (k - kf)**2
    mu = np.clip((1 + xi - (1 + 2 * xi)**r1) / xi, -1, 1)
    turned = (kz[j] * mu + kp[j] * np.sqrt(1 - mu**2)
              * np.cos(2 * np.pi * r2)) / k
    polar = kind == 0
    cosine = np.clip(np.where(polar, turned, 2 * r1 - 1), -1, 1)
    overlap = ((np.sqrt((1 + af * Ei) * (1 + af * Ef))
                + af * np.sqrt(Ei * Ef) * mu)**2
               / ((1 + 2 * af * Ei) * (1 + 2 * af * Ef)))
    take = ~polar | (r3 < overlap)
    j, kf, cosine = j[take], kf[take], cosine[take]
    kz[j] = kf * cosine
    kp[j] = kf * np.sqrt(1 - cosine**2)
    E[j] = Ef[take]
    val[j] = nv[take]
    c2[j], an[j] = cf[take], af[take]
    if measure:
        phonon[j] -= sign[take] * HW[j]

shape = (nc, nf, ne)
add = lambda y: y.reshape(shape).sum(axis=2)
count = ne * (steps - warm)
mean_energy, f_upper = add(esum) / count, add(upper) / count
live = slice(0, nc - 1)
velocity = add(work)[live] / (fields[live] * add(time)[live])
v_central = add(work_c)[live] / (fields[live] * add(time_c)[live])
single = (work / time).reshape(shape)[live] / fields[live][:, :, None]
v_error = single.std(axis=2, ddof=1) / np.sqrt(ne)
assert over / (size * (steps - warm)) < 0.02

# Zero field: the simulation must find thermal equilibrium
pz = cases[-1][1]
ratio = pz['Z'] * (pz['mu'] / pz['m'])**1.5 * np.exp(-pz['gap'] / kT)
f_thermal = ratio / (1 + ratio)
f_found, e_found = f_upper[-1].mean(), mean_energy[-1].mean()
# Tolerances allow for the finite number of electrons
assert abs(f_found - f_thermal) < 0.03
assert abs(e_found / (1.5 * kT) - 1) < 0.05

peak, best = np.zeros(nc - 1), np.zeros(nc - 1, int)
for c in range(nc - 1):
    i = best[c] = int(np.argmax(velocity[c]))
    assert 0 < i < nf - 1, cases[c][0]
    s = slice(max(i - 2, 0), min(i + 3, nf))
    lf = np.log(fields[c, s])
    y = lf - np.log(fields[c, i])
    b2, b1, _ = np.polyfit(y, velocity[c, s], 2)
    shift = -b1 / (2 * b2) if b2 < 0 else 0.0
    peak[c] = fields[c, i] * np.exp(np.clip(shift, y[0], y[-1]))

balance = []
for c in (0, 1):
    i = best[c]
    balance.append(add(phonon)[c, i] / add(work)[c, i])
    assert abs(balance[-1] - 1) < 0.05     # finite time window

scale = np.array([field_scale(p) for _, p, _ in cases[:-1]])
peak_ratio, scale_ratio = peak[1] / peak[0], scale[1] / scale[0]
assert peak_ratio > 10
assert 0.5 < peak_ratio / scale_ratio < 2
assert peak[2] > 5 * peak[0]               # high field survives small gap
assert peak[6] < 0.5 * peak[1]             # large gap alone falls short
assert max(peak[3], peak[4], peak[5]) < peak[1]

print(f"T = {T:.0f} K, kT = {kT:.5f} eV, density = {rho:.0f} kg/m^3")
print(f"intervalley deformation field = {D / q / 100:.1e} eV/cm")
for c, p in enumerate((gaas, gan)):
    n = occupation(p)
    opt = minimize_scalar(lambda x: -loss_shape(x, n), bounds=(1.01, 10),
                          method='bounded')
    print(f"{cases[c][0]}: m = {p['m']} m0, upper mass = {p['mu']} m0, "
          f"a = {p['a']} /eV, Z = {p['Z']}")
    print(f"  phonon = {p['hw']} eV, gap = {p['gap']} eV, "
          f"gap/phonon = {p['gap'] / p['hw']:.2f}")
    print(f"  eps_inf = {p['ei']}, eps_static = {p['es']}, "
          f"kappa = {kappa(p):.5f}, n = {n:.4f}")
    print(f"  F0 = {scale[c] / 1e5:.2f} kV/cm, g_max = {-opt.fun:.4f} "
          f"at x = {opt.x:.3f}, F0*g_max = {-scale[c] * opt.fun / 1e5:.2f} "
          "kV/cm")
print("F0 ratio GaN/GaAs and its factors (mass, phonon, kappa): "
      f"{scale_ratio:.2f}; {gan['m'] / gaas['m']:.3f}, "
      f"{gan['hw'] / gaas['hw']:.3f}, {kappa(gan) / kappa(gaas):.3f}")
print(f"zero field: upper fraction {f_found:.4f} (thermal {f_thermal:.4f}), "
      f"mean energy {e_found:.5f} eV (thermal {1.5 * kT:.5f} eV)")
print("F/F0 | F (kV/cm), v (1e7 cm/s): GaAs set | GaN set")
for i in range(nf):
    print(f"  {fields[0, i] / scale[0]:.3f} | {fields[0, i] / 1e5:.2f}, "
          f"{velocity[0, i] / 1e5:.2f} | {fields[1, i] / 1e5:.1f}, "
          f"{velocity[1, i] / 1e5:.2f}")
print(f"ratio of neighbouring grid fields = {span[1]:.3f}")
for c in (0, 1):
    i = best[c]
    print(f"{cases[c][0]}: highest v = {velocity[c, i] / 1e5:.2f} +- "
          f"{v_error[c, i] / 1e5:.2f} (1e7 cm/s), "
          f"phonon energy/field work = {balance[c]:.4f}")
    for factor in (1, 2):
        at = lambda y: np.interp(np.log(factor * peak[c]),
                                 np.log(fields[c]), y[c])
        print(f"  at {factor} x peak field: v = {at(velocity) / 1e5:.2f}, "
              f"central v = {at(v_central) / 1e5:.2f} (1e7 cm/s), "
              f"upper fraction = {at(f_upper):.3f}, "
              f"mean kinetic energy = {at(mean_energy):.3f} eV")
print("Peak fields (kV/cm; coarse-grid estimates, some about a tenth too low), and in units of each case's F0:")
for c in range(nc - 1):
    print(f"  {cases[c][0]}: {peak[c] / 1e5:.1f}, {peak[c] / scale[c]:.2f}")
print(f"peak-field ratio GaN set/GaAs set = {peak_ratio:.1f}")
print("OK")
```

It prints:

```
T = 300 K, kT = 0.02585 eV, density = 6000 kg/m^3
intervalley deformation field = 1.0e+09 eV/cm
GaAs set: m = 0.07 m0, upper mass = 0.3 m0, a = 0.6 /eV, Z = 4
  phonon = 0.036 eV, gap = 0.3 eV, gap/phonon = 8.33
  eps_inf = 11.0, eps_static = 13.0, kappa = 0.01399, n = 0.3306
  F0 = 6.66 kV/cm, g_max = 0.3969 at x = 2.019, F0*g_max = 2.64 kV/cm
GaN set: m = 0.2 m0, upper mass = 1.0 m0, a = 0.2 /eV, Z = 6
  phonon = 0.09 eV, gap = 1.5 eV, gap/phonon = 16.67
  eps_inf = 5.3, eps_static = 9.0, kappa = 0.07757, n = 0.0317
  F0 = 263.85 kV/cm, g_max = 0.4421 at x = 1.752, F0*g_max = 116.64 kV/cm
F0 ratio GaN/GaAs and its factors (mass, phonon, kappa): 39.62; 2.857, 2.500, 5.546
zero field: upper fraction 0.3482 (thermal 0.3524), mean energy 0.03864 eV (thermal 0.03878 eV)
F/F0 | F (kV/cm), v (1e7 cm/s): GaAs set | GaN set
  0.120 | 0.80, 0.62 | 31.7, 1.83
  0.154 | 1.03, 0.83 | 40.6, 1.98
  0.198 | 1.32, 0.96 | 52.2, 2.12
  0.254 | 1.69, 1.22 | 67.0, 2.26
  0.326 | 2.17, 1.48 | 85.9, 2.46
  0.418 | 2.78, 1.75 | 110.3, 2.77
  0.537 | 3.57, 1.94 | 141.6, 2.87
  0.689 | 4.59, 1.92 | 181.7, 2.41
  0.884 | 5.89, 1.71 | 233.3, 1.94
  1.135 | 7.56, 1.43 | 299.4, 1.65
  1.457 | 9.70, 1.23 | 384.4, 1.48
  1.870 | 12.45, 1.12 | 493.3, 1.42
  2.400 | 15.98, 1.08 | 633.2, 1.41
ratio of neighbouring grid fields = 1.284
GaAs set: highest v = 1.94 +- 0.03 (1e7 cm/s), phonon energy/field work = 1.0067
  at 1 x peak field: v = 1.93, central v = 2.23 (1e7 cm/s), upper fraction = 0.143, mean kinetic energy = 0.089 eV
  at 2 x peak field: v = 1.40, central v = 2.49 (1e7 cm/s), upper fraction = 0.501, mean kinetic energy = 0.115 eV
GaN set: highest v = 2.87 +- 0.03 (1e7 cm/s), phonon energy/field work = 0.9958
  at 1 x peak field: v = 2.82, central v = 3.08 (1e7 cm/s), upper fraction = 0.099, mean kinetic energy = 0.266 eV
  at 2 x peak field: v = 1.85, central v = 3.52 (1e7 cm/s), upper fraction = 0.611, mean kinetic energy = 0.409 eV
Peak fields (kV/cm; coarse-grid estimates, some about a tenth too low), and in units of each case's F0:
  GaAs set: 3.9, 0.59
  GaN set: 126.1, 0.48
  GaN set, small gap: 61.7, 0.23
  GaN set, small phonon energy: 62.4, 0.59
  GaN set, small central mass: 34.2, 0.37
  GaN set, small polar coupling: 26.8, 0.56
  GaAs set, large gap: 5.0, 0.75
peak-field ratio GaN set/GaAs set = 32.0
OK
```
